# Radiation reaction and linewidth in a one-dimensional waveguide

## Problem

An empty, infinite, lossless guide runs along $x$. Its cross-section is a periodic cell of area $A$, and only the uniform transverse mode is kept: the $z$-polarized field averaged over the cell, $E(x,t)$. An emitter much smaller than the wavelength $\lambda$ and than $\sqrt A$ sits at $x=0$, with Hamiltonian $\hat H=\hat H_0-\hat d\,E(0,t)$ and mean dipole $d=\langle\hat d\rangle$ along $z$. The field is classical, with source $P=d(t)\,\delta(x)/A$. The algebra uses Gaussian atomic units, with $c=1/\alpha$ and $\alpha$ the fine-structure constant, and the time factor $e^{-i\omega t}$.

(a) Eliminate the field for outgoing waves and find the field the emitter produces at its own position. Check the energy balance.

(b) Find the reflection and transmission of a weak wave, the full width at half maximum (FWHM) of an isolated line, and the leading correction from the other lines.

(c) Repeat (a) with field modes up to a cutoff $\Lambda$. Compare the width with the golden-rule rate in the guide and with the free-space rate.

(d) Evaluate the width against $A$ for the $4s^2\,{}^1S\to 4s4p\,{}^1P$ line of the Zn atom.

## Hints

1. Transverse derivatives vanish in the average over a periodic cell.
2. Integrate the wave equation across $x=0$. Decide which of $E$ and $\partial_xE$ can jump.
3. The dipole responds to the total field at $x=0$, which includes its own.
4. Write the reflectance in terms of one real number and find where that number is $\pm1$.
5. With distant mirrors only the modes even in $x$ couple.

## Solution

### (a) The reaction field

Averaging $\nabla\times\mathbf E=-\partial_t\mathbf B/c$ and $\nabla\times\mathbf B=(\partial_t\mathbf E+4\pi\,\partial_t\mathbf P)/c$ over the cell removes $\partial_y$ and $\partial_z$. With $E=E_z$ and $B=B_y$ there remain
$$\partial_xE=\frac1c\partial_tB,\qquad \partial_xB=\frac1c\partial_tE+\frac{4\pi}{c}\partial_tP .$$
Applying $\partial_x$ to the first and inserting the second gives
$$\partial_x^2E-\frac1{c^2}\partial_t^2E=\frac{4\pi}{c^2A}\,\ddot d\,\delta(x).$$
A jump in $E$ would produce $\delta'(x)$, which is absent, so $E$ is continuous. Integration across $x=0$ gives the jump of the slope, $4\pi\ddot d/(c^2A)$. A continuous outgoing wave is $E=g(t-|x|/c)$, with slope $-\dot g/c$ on the right and $+\dot g/c$ on the left. Hence $-2\dot g/c=4\pi\ddot d/(c^2A)$. Integrating once in time, with $g$ and $\dot d$ zero in the distant past,
$$E(x,t)=-\kappa\,\dot d(t-|x|/c),\qquad E_{\rm rr}(t)=-\kappa\,\dot d(t),\qquad \kappa=\frac{2\pi\alpha}{A}.$$
In SI units $4\pi\to1/\varepsilon_0$ and $\kappa=1/(2\varepsilon_0cA)$. In this model the law is exact and has no memory, because waves of every frequency travel at the same speed $c$ and nothing emitted returns. A mirror or a dispersive filling destroys that property.

For the energy, $\dot d=i\langle[\hat H_0,\hat d]\rangle$ because $\hat d$ commutes with the coupling. Then $d\langle\hat H_0\rangle/dt=-iE\langle[\hat d,\hat H_0]\rangle=E\dot d$, and the reaction field contributes $-\kappa\dot d^2$. For $x>0$, $\partial_tB=c\,\partial_xE=-\dot g$, so $B=-E$ and the Poynting flux is $-(c/4\pi)E_zB_y=(c/4\pi)E^2$. The left side is the mirror image. The radiated power is $2A(c/4\pi)\kappa^2\dot d^2=\kappa\dot d^2$, since $cA\kappa/2\pi=1$, and it equals the loss.

### (b) Scattering and linewidth

First-order perturbation theory from the ground state gives $d=\alpha_0E(0)$ with
$$\alpha_0(\omega)=\sum_n\mu_n^2\left[\frac1{\omega_n-\omega}+\frac1{\omega_n+\omega}\right]=\sum_n\frac{f_n}{\omega_n^2-\omega^2},\qquad f_n=2\omega_n\mu_n^2,$$
where $\mu_n=|\langle n|\hat d|0\rangle|$. Since $\dot d=-i\omega d$, the total field obeys $E(0)=E_{\rm in}+i\omega\kappa\alpha_0E(0)$. For $x>0$ the incident and radiated waves travel together, so the transmitted amplitude is $E(0)$. The reflected amplitude is the radiated one, $E(0)-E_{\rm in}$. With the real number $u=\omega\kappa\alpha_0$,
$$t=\frac1{1-iu},\qquad r=t-1=\frac{iu}{1-iu},\qquad R=\frac{u^2}{1+u^2},\qquad T=\frac1{1+u^2}.$$
Thus $R+T=1$, $R=1$ at every pole with $f_n\neq0$, and $R=1/2$ at $u=\pm1$.

One pole $(\omega_0,f_0,\mu)$ is equivalent to $\ddot d+\omega_0^2d=f_0(E_{\rm in}-\kappa\dot d)$, an oscillator with damping
$$\gamma=\kappa f_0=\frac{2\pi\alpha f_0}{A}=\frac{4\pi\alpha\,\omega_0\mu^2}{A}.$$
Its free solutions have $\omega=-i\gamma/2\pm\sqrt{\omega_0^2-\gamma^2/4}$, so for $\gamma<2\omega_0$ the squared envelope falls as $e^{-\gamma t}$. In scattering $u=\gamma/x$ with $x=(\omega_0^2-\omega^2)/\omega$. The positive root of $\omega^2+x\omega-\omega_0^2=0$ is
$$\omega(x)=-\frac x2+\sqrt{\omega_0^2+\frac{x^2}4}.$$
The half points are $x=\pm\gamma$. The square root is the same at both, so for one pole the FWHM is exactly $\gamma$.

The other poles form a background $\alpha_b$, and $u=\gamma/x+b(\omega)$ with $b=\omega\kappa\alpha_b$. At the lower half point $u=+1$, so $x_-=\gamma/(1-b_-)$. At the upper one $u=-1$, so $x_+=-\gamma/(1+b_+)$. The width is $W=\omega(x_+)-\omega(x_-)$. Its linear part, to second order in $\kappa$ and with $b_+-b_-\approx b'\gamma$, is
$$\frac{x_--x_+}2\approx\frac\gamma2\,(2+b_--b_++2b^2)=\gamma\left(1-\frac{b'\gamma}2+b^2\right).$$
The square roots differ by $(x_+^2-x_-^2)/8\omega_0$. With $x_\pm^2\approx\gamma^2(1\mp2b)$ this is $-b\gamma^2/2\omega_0$. Together, with $b$ and $b'=db/d\omega$ taken at $\omega_0$,
$$\frac W\gamma-1=b^2-\frac{b'\gamma}2-\frac{b\gamma}{2\omega_0}+O(\kappa^4).$$
Odd orders are absent because $\kappa\to-\kappa$ sends $u\to-u$ and leaves the pair of half points unchanged. The expansion needs $|b|\ll1$ and $\gamma$ small against the distance to the next line.

### (c) Modes, golden rule and free space

Place mirrors at $\pm L_x/2$. The even modes are $\cos(\omega_kx/c)$ with $\omega_k=(k+\tfrac12)\Delta$ and $\Delta=2\pi c/L_x$, and $\delta(x)=(2/L_x)\sum_k\cos(\omega_kx/c)$. Writing $E=\sum_ke_k\cos(\omega_kx/c)$, the wave equation gives $\ddot e_k+\omega_k^2e_k=-\eta^2\ddot d$ with $\eta^2=8\pi/(AL_x)$. The retarded solution, integrated by parts with vanishing boundary terms, is
$$e_k=-\eta^2\int_0^\infty\frac{\sin\omega_k\tau}{\omega_k}\ddot d(t-\tau)\,d\tau=-\eta^2\int_0^\infty\cos(\omega_k\tau)\,\dot d(t-\tau)\,d\tau .$$
Before the echo returns at $L_x/c$, the sum may be replaced by $\int_0^\Lambda d\omega/\Delta$, and $\eta^2/\Delta=4/(cA)=2\kappa/\pi$. Then
$$E(0,t)=-\frac{2\kappa}\pi\int_0^\infty\frac{\sin\Lambda\tau}{\tau}\,\dot d(t-\tau)\,d\tau .$$
For $\omega_0\ll\Lambda$ expand $\dot d(t-\tau)\approx\dot d-\tau\ddot d$ and use $\int_0^\infty\sin(\Lambda\tau)\,d\tau/\tau=\pi/2$ and $\int_0^\infty\sin(\Lambda\tau)e^{-0^+\tau}d\tau=1/\Lambda$:
$$E(0,t)\approx-\kappa\dot d+\frac{2\kappa}{\pi\Lambda}\ddot d .$$
The extra term is reactive and has size $2\omega_0/\pi\Lambda$ relative to $\kappa\dot d$. In the oscillator equation it multiplies $\ddot d$ by $1-2\gamma/\pi\Lambda$, which raises the decay rate by the fraction $2\gamma/\pi\Lambda$.

Quantized, an even mode has $\hat E=\epsilon_k(a+a^\dagger)\cos(\omega_kx/c)$. Half of the vacuum energy $\omega_k/2$ is electric, so $(\epsilon_k^2/8\pi)(AL_x/2)=\omega_k/4$ and $\epsilon_k^2=4\pi\omega_k/(AL_x)$. The golden rule with one mode per $\Delta$ gives
$$\Gamma=\frac{2\pi\mu^2\epsilon^2}{\Delta}=2\pi\mu^2\,\frac{4\pi\omega_0}{AL_x}\,\frac{L_x}{2\pi c}=\frac{4\pi\alpha\omega_0\mu^2}{A}=\gamma ,$$
to leading order in $\gamma/\omega_0$.

In free space, with $k=\omega/c$, the retarded field $E_z=G\,d$ of an oscillating dipole at distance $r$ and angle $\theta$ from $z$ has
$$G=e^{ikr}\left[\frac{k^2\sin^2\theta}{r}+(3\cos^2\theta-1)\left(\frac1{r^3}-\frac{ik}{r^2}\right)\right].$$
As $r\to0$, $\sin(kr)/r\to k$ and $\sin(kr)/r^3-k\cos(kr)/r^2\to-k^3/6+k^3/2=k^3/3$. Hence ${\rm Im}\,G\to k^3\sin^2\theta+k^3\cos^2\theta-k^3/3=2k^3/3$. This takes the place of $\omega\kappa$, so for a narrow line $\Gamma_{3D}=f_0(2k^3/3)/\omega_0=\tfrac23\alpha^3\omega_0^2f_0$. With $c/\omega_0=\lambda/2\pi$,
$$\frac{\gamma}{\Gamma_{3D}}=\frac{3\pi c^2}{\omega_0^2A}=\frac{A^*}{A},\qquad A^*=\frac{3\lambda^2}{4\pi}.$$
At fixed $f_0$ the guide width is independent of frequency, while the free-space width grows as $\omega_0^2$.

### (d) The Zn line

The level of theory is full linear-response TDDFT with PBE0 and def2-TZVP plus one diffuse $s$ and one diffuse $p$ shell of exponent 0.015 in atomic units, 52 basis functions, with all poles kept. It gives $\omega_0=5.3956$ eV, $\lambda=2297.9$ Å, $f_0=1.3538$ and $\mu=0.9777$ $e$Å, where $f_0$ is the $z$ strength summed over the three degenerate $^1P$ states. The normalization of the $f_n$ is tested on the static polarizability: the pole sum is 6.327 Å$^3$ and a finite field gives 6.329 Å$^3$, larger by 0.03 % of the pole sum. The measured line lies higher, at roughly 5.8 eV, so the computed $\omega_0$ is low by about 7 % of the measured value, a factor $\omega_0^2$ is low by about twice that, $f_0$ has an error of its own, and only about one figure of the results describes real Zn. The further digits serve the arithmetic.

The prefactor $2\pi\alpha$ corresponds to 0.34938 eV Å$^2$, so
$$\gamma A=0.34938\times1.3538=0.47299\ \text{eV Å}^2 .$$
Further, $A^*=3\times5.2802\times10^6/4\pi=1.2606\times10^6$ Å$^2$, and $\Gamma_{3D}=0.47299/(1.2606\times10^6)=3.75\times10^{-7}$ eV, a lifetime of 1.75 ns.

| $A$ (Å$^2$) | $\gamma$ (eV) | $\hbar/\gamma$ (fs) | $\gamma/\Gamma_{3D}$ |
|---|---|---|---|
| $10$ | $4.73\times10^{-2}$ | $13.9$ | $1.26\times10^5$ |
| $10^2$ | $4.73\times10^{-3}$ | $139$ | $1.26\times10^4$ |
| $10^4$ | $4.73\times10^{-5}$ | $1.39\times10^4$ | $126$ |
| $10^6$ | $4.73\times10^{-7}$ | $1.39\times10^6$ | $1.26$ |

The area 10 Å$^2$ is formal, since the atom is not small against $\sqrt A$. It is kept because the corrections derived in part (b) are largest there. The near field of neighbouring cells, treated in Variation 2, is left out of this part. With $\alpha_b(\omega_0)=2.24$ Å$^3$ one has $b=3.85\times10^{-3}$, and $W/\gamma-1=(1.486-5.124-1.690)\times10^{-5}=-5.33\times10^{-5}$. Root finding on $u=\pm1$ agrees. A thin dielectric slab carrying the same dipole per area, treated with the Airy formula, tests $t$ and $r$ and gives $W=0.047297$ eV against $\gamma=0.047299$ eV.

The elimination itself is tested by diagonalizing the oscillator together with explicit modes of spacing 0.08 eV. For $\Lambda=80$ eV the energy decays at 0.04732 eV for 10 Å$^2$ and at 0.02365 eV for 20 Å$^2$. The excess at 10 Å$^2$ has the derived size, since $2\times0.0473/(80\pi)=4\times10^{-4}$. The fitted coefficient of $\ddot d$ is 1.0015 times $2\kappa/\pi\Lambda$. The deviation from $-\kappa\dot d$, relative to the initial $\kappa\dot d$, goes from 0.0395 to 0.0799 when $\Lambda$ is halved. The program and its output follow this sheet.

## Variation 1: a strongly excited two-level emitter

Let the emitter have only states $g$ and $e$, with no incident field and excited population $p_0$ at $t=0$. Find $p(t)$.

Take $c_g=\sqrt{1-p}$ and $c_e=\sqrt p\,e^{-i\varphi}$. Then $d=2\mu\,{\rm Re}(c_g^*c_e)$, and since only $\hat H_0$ enters $\dot d$,
$$\dot d=2\mu\omega_0\,{\rm Im}(c_g^*c_e)=-2\mu\omega_0\sqrt{p(1-p)}\,\sin\varphi .$$
The balance $\omega_0\dot p=-\kappa\dot d^2$, with $2\kappa\omega_0\mu^2=\gamma$, gives $\dot p=-\gamma p(1-p)(1-\cos2\varphi)$. For $\gamma\ll\omega_0$, $\varphi\approx\omega_0t$ and the cosine averages out. Since $d\ln[p/(1-p)]=dp/[p(1-p)]=-\gamma\,dt$,
$$p(t)=\frac1{1+\frac{1-p_0}{p_0}e^{\gamma t}} .$$
The cosine leaves a ripple of amplitude $\gamma p(1-p)/2\omega_0$, largest at $p=1/2$, where it is $\gamma/8\omega_0$. For Zn parameters at 10 Å$^2$ this is $0.0088/8=1.1\times10^{-3}$, and the integrated Schrödinger equation with $p_0=0.9$ departs from the formula by at most $1.1\times10^{-3}$ in $p$. The population reaches $1/2$ after $\ln9\times13.916=30.6$ fs.

For $p\ll1$ the decay is $e^{-\gamma t}$. For $p_0=1$ there is no mean dipole and the state stays excited, as the integration confirms. The quantized field behaves differently: diagonalizing the one-excitation Hamiltonian with modes up to $2\omega_0$ gives a decay of the pure excited state at 0.04730 eV. This equals $\gamma$ up to corrections of order $\gamma/\omega_0$, which depend on the mode cutoff, so the agreement in every digit is particular to this cutoff. The mean-field reaction term therefore reproduces the linear-response width and the decay at small $p$, but not the spontaneous emission of a strongly excited emitter.

## Variation 2: the transverse modes that were dropped

A periodic cell with $A=L^2$ is an in-phase square array of point dipoles in the $yz$ plane. Find when the damping equals $\kappa$, and what the other modes do.

The source is $P_z=(d/A)\,\delta(x)\sum_{\mathbf G}e^{i\mathbf G\cdot\boldsymbol\rho}$ over reciprocal vectors $\mathbf G$. The Hertz vector obeys $(\nabla^2+k^2)\Pi=-4\pi P_z$, and away from the dipoles $E_z=(k^2+\partial_z^2)\Pi$. For each $\mathbf G$ try $C\,e^{i\mathbf G\cdot\boldsymbol\rho+ik_x|x|}$ with $k_x=\sqrt{k^2-G^2}$. The slope jump gives $2ik_xC=-4\pi d/A$, so $C=2\pi i\,d/(Ak_x)$. For $G>k$, $k_x$ is imaginary and the contribution is real. Only open orders damp:
$${\rm Im}\,\frac{E_z}{d}=\frac{2\pi}A\sum_{G<k}\frac{k^2-G_z^2}{\sqrt{k^2-G^2}} .$$
The term $\mathbf G=0$ is $2\pi k/A=\omega\kappa$. The smallest nonzero $G$ is $2\pi/L$, so $\gamma$ is the whole radiative width only for $L<\lambda$, which for the Zn line means $A<5.28\times10^6$ Å$^2$. At $L=1.2\lambda$ four more orders are open, with $k_x/k=\sqrt{1-1/1.44}=0.5528$. The two along $y$ give $1/0.5528$ each and the two along $z$ give $0.5528$ each, in units of $\omega\kappa$, for a total of $1+3.618+1.106=5.724$. Real-space sums of $G$ plus the self term $2k^3/3$ test this. They give 1.0000 at $L/\lambda=0.05$, 0.5 and 0.8, and 5.725 at 1.2. At $L=\lambda$ the orders along $y$ diverge as $1/k_x$, and a frequency-independent damping no longer describes the line.

The real part is the near field $S\,d$ of the neighbours. For $kL\ll1$, $S=\sum_{\mathbf R\ne0}(3\cos^2\theta-1)/R^3$. The symmetry $y\leftrightarrow z$ replaces $\cos^2\theta$ by $1/2$, so $S=\tfrac12\sum R^{-3}=2\zeta(\tfrac32)\beta(\tfrac32)/L^3=4.5168/L^3$, with $\beta$ the Dirichlet beta function. The next real terms of $G$ go as $k^2/r$, but their lattice sum diverges, so the order of the correction is read from the mode sum instead. The $\mathbf G=0$ term is purely imaginary at $x=0$. The closed orders $(k^2-G_z^2)/\sqrt{G^2-k^2}$ and the real part of the dipole's own field, which is subtracted, depend on $k$ only through $k^2$, and every closed order has $G\ge2\pi/L$. The relative correction is therefore of order $(kL)^2$. At $L=0.05\lambda$ the retarded sum is 4.2293, which is 6.4 % below the static value and within the tested bound $(kL)^2=0.0987$.

For one pole and constant $S$, the relation $d=\alpha_0(E_{\rm in}+i\omega\kappa d+Sd)$ replaces $1/\alpha_0$ by $(\omega_0^2-f_0S-\omega^2)/f_0$. The line moves to $\sqrt{\omega_0^2-f_0S}$ and part (b) applies unchanged, so the FWHM stays $\gamma$. To first order the shift is $-f_0S/2\omega_0$, and
$$\frac{\delta\omega}{\gamma}=-\frac{S}{2\omega_0\kappa}=-\frac{4.5168}{L^3}\,\frac{cL^2}{4\pi\omega_0}=-\frac{4.5168\,\lambda}{8\pi^2L}.$$
For $A=100$ Å$^2$, $L=10$ Å and this is $-4.5168\times2297.9/(80\pi^2)=-13.1$. The full square root gives $-0.0625$ eV, or $-13.2\,\gamma$. These numbers keep only the one pole. With a constant background, $\alpha_0=f_0/(\omega_0^2-\omega^2)+\alpha_b$, the response $\alpha_0/(1-S\alpha_0)$ has its pole at $\omega^2=\omega_0^2-f_0S/(1-S\alpha_b)$ with strength $f_0/(1-S\alpha_b)^2$. Here $S\alpha_b=4.5168\times2.24/1000=0.0101$, so the other Zn lines raise the shift by about 1 % and the width by about 2 %, much more than the correction of part (b). In a narrow cell the neglected shift thus exceeds the width, and its value depends on the cell geometry through $S$, whereas $\kappa$ depends on $A$ alone.

## Numbers as computed

```
diffuse exponent 0.015 bohr^-2, basis functions 52
w0 = 5.3956 eV, lambda = 2297.9 A
f0 = 1.3538, mu = 0.9777 e*A
static alpha: poles 6.3272 A^3, finite field 6.3291 A^3
background alpha_b(w0) = 2.2436 A^3
gamma*A/f = 0.34938 eV A^2, gamma*A = 0.47299 eV A^2
mode model: spacing 0.08 eV, echo time 51.70 fs
A=10 A^2, 1000 modes, cutoff 80 eV: decay 0.04732 eV, gamma 0.04730 eV
  x=0: raw dev 0.0395, 2w0/(pi Lam) 0.0429, fit/predicted 1.0015
  error x=0 with cutoff term 2.0e-03, x=Lx/10 1.2e-03, energy 8.5e-04
A=20 A^2, 1000 modes, cutoff 80 eV: decay 0.02365 eV, gamma 0.02365 eV
  x=0: raw dev 0.0413, 2w0/(pi Lam) 0.0429, fit/predicted 1.0015
  error x=0 with cutoff term 2.0e-03, x=Lx/10 1.2e-03, energy 4.2e-04
A=10 A^2, 500 modes, cutoff 40 eV: decay 0.04734 eV, gamma 0.04730 eV
  x=0: raw dev 0.0799, 2w0/(pi Lam) 0.0859, fit/predicted 1.0061
  error x=0 with cutoff term 4.3e-03, x=Lx/10 2.6e-03, energy 1.9e-03
A=10 A^2: slab FWHM 0.047297 eV
b = 3.8547e-03; b^2, -b'g/2, -bg/2w0 = 1.486e-05, -5.124e-05, -1.690e-05
FWHM/gamma-1: roots -5.3271e-05, expansion -5.3272e-05
A=10 A^2: quantum decay rate 0.04730 eV, gamma/w0 = 0.0088
p0=0.9: max|p-logistic| = 1.1e-03; half time 30.58 fs
p0=1: final p = 1.000000
L/lambda=0.05: array width/gamma = 1.0000, open orders 1.0000
  Re sum*L^3 = 4.2293, static S*L^3 = 4.5168, (kL)^2 = 0.0987
L/lambda=0.5: array width/gamma = 1.0000, open orders 1.0000
L/lambda=0.8: array width/gamma = 1.0000, open orders 1.0000
L/lambda=1.2: array width/gamma = 5.7251, open orders 5.7237
A=100 A^2 array: shift -0.0625 eV = -13.22 gamma, FWHM/gamma 1.000000
Gamma_3D = 3.7523e-07 eV, lifetime 1.7542 ns
A* = 1.2606e+06 A^2, lambda^2 = 5.2802e+06 A^2
A=1e+01 A^2: gamma 4.7299e-02 eV, 1/gamma 1.3916e+01 fs, gamma/Gamma_3D 1.2606e+05
A=1e+02 A^2: gamma 4.7299e-03 eV, 1/gamma 1.3916e+02 fs, gamma/Gamma_3D 1.2606e+04
A=1e+04 A^2: gamma 4.7299e-05 eV, 1/gamma 1.3916e+04 fs, gamma/Gamma_3D 1.2606e+02
A=1e+06 A^2: gamma 4.7299e-07 eV, 1/gamma 1.3916e+06 fs, gamma/Gamma_3D 1.2606e+00
```
